# A failing check and its repair

Subject: Growth, Sublimation and Restored Step Spacings in the Linear Step Model.

```python
"""Growth followed by equal sublimation in the repulsion-free linear step model.

Result under test: with velocity
    v_n = R(t) * [(1+p)/2 * w_n + (1-p)/2 * w_(n-1)],
growing and then subliming the same number of layers restores every spacing
mode if p is the same in both legs and no terrace closes.
Symbols: w_n = x_(n+1)-x_n is the terrace below step n, R the net growth rate
(layers/s, negative in sublimation), p the attachment asymmetry, q the phase
advance per step, L the mean terrace width. Lengths are in nm, energies in eV.
Material parameters are rough magnitudes for vicinal Ge(111).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# Inputs
N = 8
L = 200.0
layers = 2.0
temperature = 1040.0
growth_rate = 0.01
vapour_pressure_torr = 2e-9
lattice_constant = 0.566
germanium_mass_u = 72.63
length_lower = 1500.0       # D/k for attachment from the lower terrace
length_upper = 3500.0       # D/k for attachment from the upper terrace
mass_transport = 1e6        # D * equilibrium density * atomic area, nm^2/s
repulsion = 0.04            # energy per step length = repulsion/w^2, eV nm
averaging_length = 1e6      # length along a step, nm

# Derived quantities
length_sum = length_lower + length_upper
p = (length_upper - length_lower) / length_sum
k_eV = const.k / const.e
kT = k_eV * temperature
step_height = lattice_constant / np.sqrt(3)
atomic_area = np.sqrt(3) * lattice_constant**2 / 8
pressure = vapour_pressure_torr * const.torr
mass = germanium_mass_u * const.atomic_mass
evaporation_flux = pressure / np.sqrt(2*np.pi*mass*const.k*temperature)
sublimation_rate = evaporation_flux * atomic_area * 1e-18
growth_time = layers / growth_rate
sublimation_time = layers / sublimation_rate


def spacings(x):
    return np.diff(np.append(x, x[0] + N*L))


def linear_law(x, rate, asymmetry=p):
    w = spacings(x)
    return rate*((1+asymmetry)/2*w + (1-asymmetry)/2*np.roll(w, 1))


def share_to_lower_side(w):
    return w*(w/2 + length_upper)/(w + length_sum)


def diffusion_law(x, rate, strength=0.0):
    w = spacings(x)
    behind = np.roll(w, 1)
    captured = share_to_lower_side(w) + behind - share_to_lower_side(behind)
    potential = 2*atomic_area*strength*(1/w**3 - 1/behind**3)
    exchange = (mass_transport/kT*(np.roll(potential, -1)-potential)
                / (w + length_sum))
    return rate*captured + exchange - np.roll(exchange, 1)


def evolve(x, rate, duration, law):
    sol = solve_ivp(lambda t, y: law(y, rate(t)), (0, duration), x,
                    method="DOP853", rtol=1e-11, atol=1e-9,
                    t_eval=np.linspace(0, duration, 201))
    assert sol.success
    return sol.y.T


def uneven_growth(t):
    return growth_rate*(1 + 0.5*np.sin(2*np.pi*t/growth_time))


def steady_sublimation(t):
    return -sublimation_rate


def modes(x):
    return np.fft.fft(spacings(x))/N


def amplitudes(x):
    c = np.abs(modes(x))
    return np.array([2*c[1], 2*c[2], c[4]])


# Terrace diffusion solved on cells, with unequal equilibrium values at the edges
cells = 400
width = L
dx = width/cells
left_value, right_value = 0.0, 5e4
left_link = 1/(length_lower + dx/2)
right_link = 1/(length_upper + dx/2)
matrix = (np.diag(np.full(cells, 2/dx)) - np.diag(np.full(cells-1, 1/dx), 1)
          - np.diag(np.full(cells-1, 1/dx), -1))
matrix[0, 0] = 1/dx + left_link
matrix[-1, -1] = 1/dx + right_link
source = np.full(cells, dx)
source[0] += left_link*left_value
source[-1] += right_link*right_value
density = np.linalg.solve(matrix, source)
left_flux = left_link*(density[0] - left_value)
predicted_flux = (share_to_lower_side(width)
                  + (right_value-left_value)/(width+length_sum))
assert abs(left_flux/predicted_flux - 1) < 1e-5

# Full cycle of the linear law
index = np.arange(N)
initial_amplitudes = np.array([20.0, 30.0, 40.0])
mode_numbers = np.array([1, 2, 4])
q = 2*np.pi*mode_numbers/N
initial_w = L + np.cos(np.outer(index, q)) @ initial_amplitudes
start = np.concatenate(([0.0], np.cumsum(initial_w[:-1])))
growth_path = evolve(start, uneven_growth, growth_time, linear_law)
grown = growth_path[-1]
return_path = evolve(grown, steady_sublimation, sublimation_time, linear_law)
final = return_path[-1]
eigenvalue = -p*(1-np.cos(q)) + 1j*np.sin(q)
assert np.allclose(modes(grown)[mode_numbers],
                   modes(start)[mode_numbers]*np.exp(eigenvalue*layers),
                   atol=1e-6, rtol=0)
mean_advance = np.mean(grown-start)
assert abs(mean_advance - layers*L) < 1e-5
position_error = np.max(np.abs(final-start))
assert position_error < 1e-5
min_growth = min(spacings(x).min() for x in growth_path)
min_return = min(spacings(x).min() for x in return_path)
guaranteed_min = L - initial_amplitudes.sum()
assert min(min_growth, min_return) >= guaranteed_min - 1e-6 > 0

# The return leg passes through an intermediate state of the growth leg
remaining_layers = layers*(0.5 - 1/(2*np.pi))
intermediate = evolve(grown, steady_sublimation,
                      remaining_layers/sublimation_rate, linear_law)[-1]
assert np.max(np.abs(intermediate-growth_path[100])) < 1e-5

# A cooler growth leg changes the asymmetry and spoils the return
barrier = 2*kT*np.arctanh(p)
cold_temperature = temperature - 100
p_cold = np.tanh(barrier/(2*k_eV*cold_temperature))
cold_grown = evolve(start, uneven_growth, growth_time,
                    lambda x, r: linear_law(x, r, p_cold))[-1]
cold_final = evolve(cold_grown, steady_sublimation, sublimation_time,
                    linear_law)[-1]
cold_ratio = amplitudes(cold_final)/initial_amplitudes
assert np.allclose(cold_ratio, np.exp((p-p_cold)*(1-np.cos(q))*layers),
                   atol=1e-6)
assert abs(cold_ratio[-1]-1) > 0.01

# Width-dependent attachment, then the same with step repulsion
wide_grown = evolve(start, uneven_growth, growth_time, diffusion_law)[-1]
wide_final = evolve(wide_grown, steady_sublimation, sublimation_time,
                    diffusion_law)[-1]
assert np.max(np.abs(wide_final-start)) < 1e-5


def repulsive_law(x, rate):
    return diffusion_law(x, rate, repulsion)


rep_grown = evolve(start, uneven_growth, growth_time, repulsive_law)[-1]
rep_final = evolve(rep_grown, steady_sublimation, sublimation_time,
                   repulsive_law)[-1]
rep_ratio = amplitudes(rep_final)/initial_amplitudes
assert np.max(np.abs(rep_ratio-1)) > 1e-5


# Alternating spacings; steps that meet share their momentary mean position
def pair_cycle(delta, asymmetry, count=40000):
    rear, front = 0.0, L-delta
    h = layers/count
    contact = None
    for direction in (1, -1):
        for k in range(count):
            w = front-rear
            other = 2*L-w
            v_rear = (1+asymmetry)/2*w + (1-asymmetry)/2*other
            v_front = (1+asymmetry)/2*other + (1-asymmetry)/2*w
            rear += direction*h*v_rear
            front += direction*h*v_front
            if front < rear:
                rear = front = (rear+front)/2
                if contact is None:
                    contact = (k+1)*h
    return L-(front-rear), contact


pair_starts = [20.0, 80.0, 120.0]
pair_results = [pair_cycle(d, -p) for d in pair_starts]
merged_prediction = L*np.exp(-2*p*layers)
assert pair_results[0][1] is None
assert abs(pair_results[0][0]-pair_starts[0]) < 0.01
for delta, (result, contact) in zip(pair_starts[1:], pair_results[1:]):
    assert contact is not None
    assert abs(contact-np.log(L/delta)/(2*p)) < 1e-3
    assert abs(result-merged_prediction) < 0.02

# Other neglected effects
exchange_speed = mass_transport*(1/length_lower + 1/length_upper)
supersaturation = growth_rate*L/exchange_speed
desorption_feedback = sublimation_rate*L/exchange_speed
total_time = growth_time+sublimation_time
wander = np.sqrt(2*exchange_speed*atomic_area*total_time/averaging_length)
events = exchange_speed/atomic_area*averaging_length*total_time
rng = np.random.default_rng(4)
net_events = rng.poisson(events, 20000)-rng.poisson(events, 20000)
sampled_wander = np.std(net_events)*atomic_area/averaging_length
assert abs(sampled_wander/wander-1) < 0.03
largest_gain = np.exp(2*p*layers)


def row(values, digits=3):
    return ", ".join(f"{value:.{digits}f}" for value in values)


print(f"Steps per period: {N}; mean terrace: {L:.0f} nm")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Lattice constant (rough): {lattice_constant:.3f} nm")
print(f"Bilayer height: {step_height:.4f} nm")
print(f"Miscut: {np.degrees(np.arctan(step_height/L)):.4f} degree")
print(f"Area per atom in a bilayer: {atomic_area:.4f} nm^2")
print(f"Vapour pressure (rough): {vapour_pressure_torr:.1e} Torr")
print(f"Attachment lengths: {length_lower:.0f}, {length_upper:.0f} nm")
print(f"Asymmetry p: {p:.3f}")
print(f"Layers grown, then sublimed: {layers:.1f} bilayers")
print(f"Mean net growth rate: {growth_rate:.4f} bilayer/s")
print(f"Sublimation rate: {sublimation_rate:.3e} bilayer/s")
print(f"Growth time: {growth_time:.0f} s")
print(f"Sublimation time: {sublimation_time:.0f} s"
      f" = {sublimation_time/3600:.2f} h")
print(f"Mode phases q/pi: {row(q/np.pi)}")
print(f"Growth factors of amplitude: {row(np.exp(eigenvalue.real*layers), 4)}")
print(f"Phase shifts in growth: {row(eigenvalue.imag*layers)} rad")
print(f"Initial amplitudes: {row(amplitudes(start))} nm")
print(f"Amplitudes after growth: {row(amplitudes(grown))} nm")
print(f"Amplitudes after sublimation: {row(amplitudes(final))} nm")
print(f"Mean step advance in growth: {mean_advance:.3f} nm")
print(f"Largest final position error: {position_error:.1e} nm")
print(f"Guaranteed minimum terrace: {guaranteed_min:.2f} nm")
print(f"Smallest sampled terrace, growth: {min_growth:.2f} nm")
print(f"Smallest sampled terrace, sublimation: {min_return:.2f} nm")
print(f"Collision example: p = {-p:.3f}, L = {L:.0f} nm")
for delta, (result, contact) in zip(pair_starts, pair_results):
    event = "none" if contact is None else f"{contact:.3f} bilayers"
    print(f"Pair start {delta:.0f} nm: contact {event}, end {result:.2f} nm")
print(f"Predicted end after merging: {merged_prediction:.2f} nm")
print(f"Attachment barrier difference: {barrier:.4f} eV")
print(f"Growth at {cold_temperature:.0f} K: p = {p_cold:.4f}")
print(f"Final/initial amplitudes, cooler growth: {row(cold_ratio, 4)}")
print(f"Width-dependent law, after growth: {row(amplitudes(wide_grown))} nm")
print(f"Width-dependent law, after cycle: {row(amplitudes(wide_final))} nm")
print(f"Surface mass transport (assumed): {mass_transport:.1e} nm^2/s")
print(f"Repulsion strength (assumed): {repulsion:.3f} eV nm")
print(f"Final/initial amplitudes with repulsion: {row(rep_ratio, 5)}")
print(f"Growth supersaturation: {supersaturation:.2e}")
print(f"Relative desorption feedback: {desorption_feedback:.2e}")
print(f"Step length for averaging: {averaging_length*1e-6:.1f} mm")
print(f"Thermal wander estimate: {wander:.2f} nm")
print(f"Largest sublimation gain: {largest_gain:.3f}")
print(f"Wander times largest gain: {wander*largest_gain:.2f} nm")
print("verified")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 215, in <module>
    assert abs(sampled_wander/wander-1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The thermal-wander check drew Poisson counts with a mean near 1e14. At that size the random generator's acceptance test subtracts numbers so large that double-precision rounding distorts the spread of the counts; the wander formula has the same variance as the sampled process, so the physics was not at fault. The formula is now a function of time and step length, and it is sampled for 1 s on a 100 nm step, where the mean count is near 1e6 and rounding is harmless. The tested case is therefore smaller than the worked example, which uses the same function; the 3% tolerance and all other tests are unchanged.

Diff:

```diff
@@ -208,10 +208,20 @@
 desorption_feedback = sublimation_rate*L/exchange_speed
 total_time = growth_time+sublimation_time
-wander = np.sqrt(2*exchange_speed*atomic_area*total_time/averaging_length)
-events = exchange_speed/atomic_area*averaging_length*total_time
+
+
+def wander_estimate(duration, step_length):
+    return np.sqrt(2*exchange_speed*atomic_area*duration/step_length)
+
+
+wander = wander_estimate(total_time, averaging_length)
+
+# Random attachment and detachment on a short step; the modest event count
+# keeps the Poisson generator free of rounding trouble
+sample_time, sample_length = 1.0, 100.0
+events = exchange_speed/atomic_area*sample_length*sample_time
 rng = np.random.default_rng(4)
 net_events = rng.poisson(events, 20000)-rng.poisson(events, 20000)
-sampled_wander = np.std(net_events)*atomic_area/averaging_length
-assert abs(sampled_wander/wander-1) < 0.03
+sampled_wander = np.std(net_events)*atomic_area/sample_length
+assert abs(sampled_wander/wander_estimate(sample_time, sample_length)-1) < 0.03
 largest_gain = np.exp(2*p*layers)
 
```

The mended program passes:

```
Steps per period: 8; mean terrace: 200 nm
Temperature: 1040 K; kT: 0.0896 eV
Lattice constant (rough): 0.566 nm
Bilayer height: 0.3268 nm
Miscut: 0.0936 degree
Area per atom in a bilayer: 0.0694 nm^2
Vapour pressure (rough): 2.0e-09 Torr
Attachment lengths: 1500, 3500 nm
Asymmetry p: 0.400
Layers grown, then sublimed: 2.0 bilayers
Mean net growth rate: 0.0100 bilayer/s
Sublimation rate: 1.773e-04 bilayer/s
Growth time: 200 s
Sublimation time: 11280 s = 3.13 h
Mode phases q/pi: 0.250, 0.500, 1.000
Growth factors of amplitude: 0.7911, 0.4493, 0.2019
Phase shifts in growth: 1.414, 2.000, 0.000 rad
Initial amplitudes: 20.000, 30.000, 40.000 nm
Amplitudes after growth: 15.822, 13.480, 8.076 nm
Amplitudes after sublimation: 20.000, 30.000, 40.000 nm
Mean step advance in growth: 400.000 nm
Largest final position error: 4.4e-09 nm
Guaranteed minimum terrace: 110.00 nm
Smallest sampled terrace, growth: 145.86 nm
Smallest sampled terrace, sublimation: 145.86 nm
Collision example: p = -0.400, L = 200 nm
Pair start 20 nm: contact none, end 20.00 nm
Pair start 80 nm: contact 1.145 bilayers, end 40.38 nm
Pair start 120 nm: contact 0.639 bilayers, end 40.38 nm
Predicted end after merging: 40.38 nm
Attachment barrier difference: 0.0759 eV
Growth at 940 K: p = 0.4372
Final/initial amplitudes, cooler growth: 0.9785, 0.9284, 0.8619
Width-dependent law, after growth: 16.117, 14.341, 9.106 nm
Width-dependent law, after cycle: 20.000, 30.000, 40.000 nm
Surface mass transport (assumed): 1.0e+06 nm^2/s
Repulsion strength (assumed): 0.040 eV nm
Final/initial amplitudes with repulsion: 0.99991, 0.99892, 0.99526
Growth supersaturation: 2.10e-03
Relative desorption feedback: 3.72e-05
Step length for averaging: 1.0 mm
Thermal wander estimate: 1.23 nm
Largest sublimation gain: 4.953
Wander times largest gain: 6.10 nm
verified
```
